# Scalar relaxation of a spin-1/2 coupled to a quadrupolar spin-1: a numerical check

```python
"""Scalar relaxation of the second kind: spin I=1/2 coupled to a relaxing S=1.

Result under test: with x = 2 pi J T1S and w = angular offset times T1S,
the I spectrum (area pi) is
  L = a (r^2 + r b + w^2) / ([a r - (1+r) w^2]^2 + w^2 (r + x^2 - w^2)^2),
  a = 2x^2/3, b = x^2/3, r = 3/5,
and for x << 1 its full width is 4 pi J^2 S(S+1) T1S / 3 in Hz.
J: scalar coupling (Hz); T1S: longitudinal relaxation time of S;
chi: quadrupole coupling constant (Hz); tau_c: rank-2 correlation time.
Density matrices are flattened row by row. Unless a unit is given,
times are in units of T1S and rates in units of 1/T1S.
"""
import numpy as np
from scipy.integrate import simpson
from scipy.linalg import expm, block_diag
from scipy.optimize import brentq


def spin_operators(S):
    m = np.arange(S, -S - 1, -1)
    raising = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2 + 0j,
            (raising - raising.T) / 2j, np.diag(m) + 0j]


def commutator(H):
    one = np.eye(len(H))
    return np.kron(H, one) - np.kron(one, H.T)


# Six icosahedral axes average even polynomials up to degree four exactly.
g = (1 + np.sqrt(5)) / 2
AXES = np.array([[0, 1, g], [0, 1, -g], [1, g, 0],
                 [1, -g, 0], [g, 0, 1], [-g, 0, 1]]) / np.sqrt(1 + g * g)


def quadrupole(ops, axis, S):
    """Quadrupole Hamiltonian in units of 2 pi chi, without its scalar part."""
    along = sum(c * op for c, op in zip(axis, ops))
    return 3 * along @ along / (4 * S * (2 * S - 1))


def dissipator(ops, S):
    """Averaged double commutator in units of (2 pi chi)^2 tau_c."""
    total = 0
    for axis in AXES:
        c = commutator(quadrupole(ops, axis, S))
        total = total + c @ c / len(AXES)
    return total


def longitudinal_rate(gamma, ops):
    z = ops[2].ravel()
    return (z.conj() @ gamma @ z / (z.conj() @ z)).real


# ---- Relaxation of S: modes, rates and population kinetics
S1 = spin_operators(1)
gamma1 = dissipator(S1, 1)
rate1 = longitudinal_rate(gamma1, S1)
assert abs(rate1 - 3 / 8) < 1e-12
for op in S1:
    assert np.allclose(gamma1 @ op.ravel(), rate1 * op.ravel(), atol=1e-12)
alignment = (3 * S1[2] @ S1[2] - 2 * np.eye(3)).ravel()
assert np.allclose(gamma1 @ alignment, 0.6 * rate1 * alignment, atol=1e-12)
populations = np.arange(3) * 4
coherences = np.setdiff1d(np.arange(9), populations)
assert np.allclose(gamma1[np.ix_(coherences, populations)], 0, atol=1e-12)
K = -gamma1[np.ix_(populations, populations)].real / rate1
assert np.allclose(K, np.array([[-3, 1, 2], [1, -2, 1], [2, 1, -3]]) / 5)

# ---- Example parameters and a random-jump model of the tumbling
J, chi, tau_c = 50.0, 3e6, 20e-12
nu_I, nu_S = 400e6, 30e6
T1_example = 1 / (3 / 8 * (2 * np.pi * chi) ** 2 * tau_c)
generators = [-1j * commutator(2 * np.pi * tau_c *
              (nu_S * S1[2] + chi * quadrupole(S1, axis, 1)))
              for axis in AXES]
n_axes = len(AXES)
jumps = np.ones((n_axes, n_axes)) / n_axes - np.eye(n_axes)
modes = np.linalg.eigvals(block_diag(*generators) + np.kron(jumps, np.eye(9)))
slow = modes[(np.abs(modes.imag) < 1e-4) & (modes.real > -0.1)]
jump_rates = np.sort(-slow.real) / tau_c
assert len(jump_rates) == 3
assert abs(jump_rates[2] * T1_example - 1) < 2e-3
assert abs(jump_rates[1] * T1_example - 0.6) < 2e-3

# ---- Spectrum: numerical resolvent and closed form
M = np.array([1.0, 0.0, -1.0])
r = 3 / 5


def spectrum_numeric(w, x):
    w = np.atleast_1d(w)
    matrix = (-1j * w[:, None, None] * np.eye(3) + 1j * x * np.diag(M) - K)
    return np.linalg.inv(matrix).sum(axis=(1, 2)).real / 3


def spectrum_closed(w, x):
    a, b, u = 2 * x**2 / 3, x**2 / 3, np.asarray(w) ** 2
    return (a * (r * r + r * b + u) /
            ((a * r - (1 + r) * u) ** 2 + u * (r + x * x - u) ** 2))


# Two-spin density matrix with the secular coupling I_z S_z only,
# propagated in time and transformed
half = spin_operators(0.5)
I_ops = [np.kron(op, np.eye(3)) for op in half]
S_ops = [np.kron(np.eye(2), op) for op in S1]
gamma_pair = dissipator(S_ops, 1) / rate1
I_plus = (I_ops[0] + 1j * I_ops[1]).ravel()
times = np.linspace(0, 200, 20001)
fid_error = 0.0
for x in (0.5, 1.5, 5.0):
    L = -1j * commutator(x * I_ops[2] @ S_ops[2]) - gamma_pair
    step = expm(L * (times[1] - times[0]))
    state, fid = I_plus.copy(), np.empty(len(times), complex)
    for k in range(len(times)):
        fid[k] = I_plus.conj() @ state
        state = step @ state
    fid /= fid[0]
    for w in np.linspace(-1.5 * x, 1.5 * x, 9):
        value = simpson((fid * np.exp(1j * w * times)).real, x=times)
        exact = spectrum_closed(w, x)
        fid_error = max(fid_error, abs(value - exact) / spectrum_closed(0, x))
        assert abs(spectrum_numeric(w, x)[0] - exact) < 1e-9
assert fid_error < 1e-4

# ---- Slow limit: line widths and heights
slow_modes = np.linalg.eigvals(K - 200j * np.diag(M))
assert np.allclose(np.sort(-slow_modes.real), [0.4, 0.6, 0.6], atol=1e-3)
slow_heights = spectrum_numeric(np.array([0.0, 200.0]), 200.0)
assert np.allclose(slow_heights, [1 / 1.2, 1 / 1.8], rtol=2e-3)


# ---- Collapse: stationary points of the line shape as a function of w^2
def slope_polynomial(x):
    a, b = 2 * x**2 / 3, x**2 / 3
    u = np.poly1d([1, 0])
    top = u + r * r + r * b
    bottom = (a * r - (1 + r) * u) ** 2 + u * (r + x * x - u) ** 2
    return top.deriv() * bottom - top * bottom.deriv()


def side_extrema(x):
    roots = slope_polynomial(x).r
    real = roots[np.abs(roots.imag) < 1e-10].real
    return np.sqrt(np.sort(real[real > 0]))


def largest_slope(x):
    p = slope_polynomial(x)
    return p(max(p.deriv().r.real))


x_critical = brentq(largest_slope, 1.0, 2.4)


def numeric_maxima(x):
    w = np.linspace(-1, 1, 8001) * (1.5 * x + 1)
    y = spectrum_numeric(w, x)
    inside = (y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])
    return w[1:-1][inside], w[1] - w[0]


for x in (0.2, 0.5, 1.0, 0.98 * x_critical):
    assert len(numeric_maxima(x)[0]) == 1 and len(side_extrema(x)) == 0
for x in (1.02 * x_critical, 2.0, 5.0, 20.0, 31.0):
    peaks, spacing = numeric_maxima(x)
    assert len(peaks) == 3 and abs(peaks[1]) < spacing
    assert abs(peaks[2] - side_extrema(x)[-1]) < 2 * spacing


# ---- Fast limit: width, first correction, general S, flip-flop term
def full_width(x):
    target = spectrum_numeric(0.0, x)[0] / 2
    return 2 * brentq(lambda w: spectrum_numeric(w, x)[0] - target,
                      0, 10 * (1 + x), xtol=1e-14, rtol=1e-13)


x_test = 0.03
correction = (full_width(x_test) / (4 * x_test**2 / 3) - 1) / x_test**2
assert abs(correction * 9 - 1) < 0.02

general_ratios = []
for S in (1, 1.5, 2.5):
    ops = spin_operators(S)
    gamma = dissipator(ops, S)
    d = len(ops[2])
    pop = np.arange(d) * (d + 1)
    kinetics = -gamma[np.ix_(pop, pop)].real / longitudinal_rate(gamma, ops)
    x = 1e-3
    decay = min(-np.linalg.eigvals(kinetics - 1j * x * ops[2]).real)
    general_ratios.append(decay / (x * x * S * (S + 1) / 3))
assert np.allclose(general_ratios, 1, atol=1e-4)

order = np.diag(commutator(I_ops[2] + S_ops[2])).real
block = np.where(np.abs(order - 1) < 1e-9)[0]
isotropic = sum(p @ q for p, q in zip(I_ops, S_ops))
flip_flop = []
for delta in (0.0, 2.0, 10.0):
    x = 1e-3
    L = -1j * commutator(delta * I_ops[2] + x * isotropic) - gamma_pair
    decay = min(-np.linalg.eigvals(L[np.ix_(block, block)]).real)
    flip_flop.append(decay / (2 * x * x / 3))
    assert abs(flip_flop[-1] - 1 - 1 / (1 + delta**2)) < 5e-3

# ---- Printed results
x_ex = 2 * np.pi * J * T1_example
limit_ex = 4 * np.pi * J**2 * 2 * T1_example / 3
width_ex = full_width(x_ex) / (2 * np.pi * T1_example)
delta_ex = 2 * np.pi * (nu_I - nu_S) * T1_example
print(f"J = {J:.0f} Hz, chi = {chi/1e6:.0f} MHz, tau_c = {tau_c*1e12:.0f} ps")
print(f"nu_I = {nu_I/1e6:.0f} MHz, nu_S = {nu_S/1e6:.0f} MHz")
print(f"2 pi chi tau_c = {2*np.pi*chi*tau_c:.3e}")
print(f"2 pi nu_S tau_c = {2*np.pi*nu_S*tau_c:.3e}")
print(f"1/T1S = {1/T1_example:.1f} s^-1")
print(f"T1S = {T1_example*1e3:.4f} ms")
print(f"T1S from random-jump model = {1e3/jump_rates[2]:.4f} ms")
print(f"rank-2 rate times T1S, jump model = {jump_rates[1]*T1_example:.4f}")
print(f"x = 2 pi J T1S = {x_ex:.4f}")
print(f"limiting R2 = {np.pi*limit_ex:.3f} s^-1")
print(f"limiting full width = {limit_ex:.4f} Hz")
print(f"full width from line shape = {width_ex:.4f} Hz")
print(f"ratio = {width_ex/limit_ex:.5f}, 1+x^2/9 = {1+x_ex**2/9:.5f}")
print(f"(omega_I-omega_S) T1S = {delta_ex:.3e}")
print(f"relative flip-flop broadening (line shift not included) = {1/(1+delta_ex**2):.2e}")
print(f"critical x = {x_critical:.4f}")
print(f"critical J*T1S = {x_critical/(2*np.pi):.4f}")
print(f"critical T1S at this J = {1e3*x_critical/(2*np.pi*J):.3f} ms")
print("Three maxima: T1S/ms, x, outer offset/Hz, outer/centre, valley/centre")
for T1_ms in (100, 20, 10, 5):
    T1 = T1_ms * 1e-3
    x = 2 * np.pi * J * T1
    valley, peak = side_extrema(x)
    centre = spectrum_closed(0, x)
    print(f"  {T1_ms:5.1f} {x:8.4f} {peak/(2*np.pi*T1):8.3f}"
          f" {spectrum_closed(peak, x)/centre:7.4f}"
          f" {spectrum_closed(valley, x)/centre:7.4f}")
print("One maximum: T1S/ms, x, full width/Hz, limit/Hz, ratio, 1+x^2/9")
for T1_ms in (4, 3, 1, 0.1):
    T1 = T1_ms * 1e-3
    x = 2 * np.pi * J * T1
    width = full_width(x) / (2 * np.pi * T1)
    limit = 4 * np.pi * J**2 * 2 * T1 / 3
    print(f"  {T1_ms:5.1f} {x:8.4f} {width:8.3f} {limit:8.3f}"
          f" {width/limit:7.4f} {1+x*x/9:7.4f}")
print(f"T1S = 100 ms: outer line width 3/(5 pi T1S) = {0.6/(np.pi*0.1):.3f} Hz")
print(f"T1S = 100 ms: centre width 2/(5 pi T1S) = {0.4/(np.pi*0.1):.3f} Hz")
print(f"outer/centre height at x = 200: {slow_heights[1]/slow_heights[0]:.4f}")
print(f"fitted coefficient of x^2 in width = {correction:.5f}")
print("rate/limit for S = 1, 3/2, 5/2:",
      " ".join(f"{v:.6f}" for v in general_ratios))
print("rate/secular limit, (omega_I-omega_S)T1S = 0, 2, 10:",
      " ".join(f"{v:.4f}" for v in flip_flop))
print(f"largest FID-transform error / centre height = {fid_error:.1e}")
print("success")
```

Output:

```
J = 50 Hz, chi = 3 MHz, tau_c = 20 ps
nu_I = 400 MHz, nu_S = 30 MHz
2 pi chi tau_c = 3.770e-04
2 pi nu_S tau_c = 3.770e-03
1/T1S = 2664.8 s^-1
T1S = 0.3753 ms
T1S from random-jump model = 0.3753 ms
rank-2 rate times T1S, jump model = 0.6000
x = 2 pi J T1S = 0.1179
limiting R2 = 24.691 s^-1
limiting full width = 7.8595 Hz
full width from line shape = 7.8702 Hz
ratio = 1.00136, 1+x^2/9 = 1.00154
(omega_I-omega_S) T1S = 8.724e+05
relative flip-flop broadening (line shift not included) = 1.31e-12
critical x = 1.4371
critical J*T1S = 0.2287
critical T1S at this J = 4.574 ms
Three maxima: T1S/ms, x, outer offset/Hz, outer/centre, valley/centre
  100.0  31.4159   49.982  0.6657  0.0025
   20.0   6.2832   49.538  0.6443  0.0596
   10.0   3.1416   48.075  0.5888  0.2008
    5.0   1.5708   39.838  0.4731  0.4493
One maximum: T1S/ms, x, full width/Hz, limit/Hz, ratio, 1+x^2/9
    4.0   1.2566   50.766   83.776  0.6060  1.1755
    3.0   0.9425   50.145   62.832  0.7981  1.0987
    1.0   0.3142   20.982   20.944  1.0018  1.0110
    0.1   0.0314    2.095    2.094  1.0001  1.0001
T1S = 100 ms: outer line width 3/(5 pi T1S) = 1.910 Hz
T1S = 100 ms: centre width 2/(5 pi T1S) = 1.273 Hz
outer/centre height at x = 200: 0.6666
fitted coefficient of x^2 in width = 0.11023
rate/limit for S = 1, 3/2, 5/2: 1.000000 1.000001 1.000002
rate/secular limit, (omega_I-omega_S)T1S = 0, 2, 10: 2.0000 1.2000 1.0099
largest FID-transform error / centre height = 1.0e-09
success
```
